# Ligand Hund coupling, 90-degree superexchange and the sign-change angle: verification in Python

```python
"""Superexchange through one ligand: two holes in orbitals d1, d2, p_x, p_y.

Result under test (J = E_triplet - E_singlet, negative = ferromagnetic):
  J(theta) = 4 t^4/D^2 * [ c2/Ud + c2/(A+JH) + 1/(A-JH) - s2/(A-3JH) ]
with c2 = cos(theta)^2, s2 = sin(theta)^2, A = 2 D + Up, and its zero theta_c.
  theta : metal-ligand-metal bond angle     t  : d-p hopping along the bond
  D     : energy to move a hole d -> p      Ud : repulsion of two holes on one d
  Up    : repulsion of two holes in one p   JH : Hund exchange on the ligand
Energies are in eV. The formula is compared with exact diagonalization.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

D, UD, UP, JH, T = 4.0, 8.0, 4.0, 0.6, 0.6
RIGHT = np.pi / 2


def hamiltonian(theta, t, jh=JH, n_lig=2, frame=0.0,
                exchange=None, pair=None, u_prime=None):
    """Two holes, one up and one down; basis |i up, j down>, i and j orbitals."""
    exchange = jh if exchange is None else exchange
    pair = jh if pair is None else pair
    u_prime = UP - 2 * jh if u_prime is None else u_prime
    n = 2 + n_lig
    one = np.eye(n)

    def up(i, j):
        return np.kron(np.outer(one[i], one[j]), one)

    def down(i, j):
        return np.kron(one, np.outer(one[i], one[j]))

    def both(i, j):
        return up(i, j) + down(i, j)

    h = np.diag([0.0, 0.0] + [D] * n_lig)
    for site, angle in enumerate((frame, frame + theta)):
        h[site, 2:4] = h[2:4, site] = -t * np.array([np.cos(angle), np.sin(angle)])
    ham = np.kron(h, one) + np.kron(one, h)
    for i in range(n):
        ham += (UD if i < 2 else UP) * up(i, i) @ down(i, i)
    for a in range(2, n):
        for b in range(a + 1, n):
            ham += u_prime * both(a, a) @ both(b, b)
            # sum over spins s,r of a+_s b+_r a_r b_s
            ham += exchange * (both(a, b) @ both(b, a) - both(a, a))
            ham += pair * (up(a, b) @ down(a, b) + up(b, a) @ down(b, a))
    return ham


def spin_basis(n, sign):
    """Orbital-symmetric (+1, singlet) or antisymmetric (-1, triplet) states."""
    cols = []
    for i in range(n):
        for j in range(i, n):
            v = np.zeros((n, n))
            v[i, j] += 1
            v[j, i] += sign
            if np.linalg.norm(v) > 0:
                cols.append(v.ravel() / np.linalg.norm(v))
    return np.array(cols).T


BASIS = {(n, s): spin_basis(n, s) for n in (2, 3, 4, 5) for s in (1, -1)}


def lowest(theta, t, sign, **kw):
    b = BASIS[(2 + kw.get("n_lig", 2), sign)]
    return np.linalg.eigvalsh(b.T @ hamiltonian(theta, t, **kw) @ b)[0]


def j_exact(theta, t, **kw):
    return lowest(theta, t, -1, **kw) - lowest(theta, t, 1, **kw)


def angle_exact(t, **kw):
    return brentq(lambda th: j_exact(th, t, **kw), RIGHT, np.pi, xtol=1e-13)


def small_t_limit(f, t=0.1):
    """Remove the leading t^2 correction from f(t)."""
    return (4 * f(t / 2) - f(t)) / 3


# ---------- derived formulas ----------
def e4_formula(theta, t, sign, jh=JH):
    a, c2, s2 = 2 * D + UP, np.cos(theta)**2, np.sin(theta)**2
    if sign == 1:
        gain = c2 / UD + c2 / (a + jh) + 1 / (a - jh)
    else:
        gain = s2 / (a - 3 * jh)
    return 4 * t**4 / D**3 - 4 * t**4 / D**2 * gain


def j_formula(theta, t, jh=JH):
    return e4_formula(theta, t, -1, jh) - e4_formula(theta, t, 1, jh)


def angle_formula(jh=JH, with_pz=False):
    a = 2 * D + UP
    mixed = a / ((a + 2 * jh) * (a - jh)) if with_pz else 1 / (a + jh)
    c2 = 2 * jh / ((a - jh) * (a - 3 * jh)) / (1 / UD + mixed + 1 / (a - 3 * jh))
    return np.pi - np.arccos(np.sqrt(c2))


deg = np.degrees

# ---------- ligand pair levels, and in-plane rotational invariance ----------
h_free = hamiltonian(RIGHT, 0.0).reshape(4, 4, 4, 4)
h_lig = h_free[2:, 2:, 2:, 2:].reshape(4, 4) - 2 * D * np.eye(4)
lig = {s: np.linalg.eigvalsh(BASIS[(2, s)].T @ h_lig @ BASIS[(2, s)])
       for s in (1, -1)}
assert np.allclose(lig[-1], [UP - 3 * JH])
assert np.allclose(lig[1], [UP - JH, UP - JH, UP + JH])
th = np.radians(120)
assert abs(j_exact(th, T) - j_exact(th, T, frame=0.7)) < 1e-12
assert abs(j_exact(th, T, u_prime=UP)
           - j_exact(th, T, u_prime=UP, frame=0.7)) > 1e-6

# ---------- matrix perturbation theory: weights after two hops ----------
weights = {}
for angle in np.radians([90, 105, 120, 160]):
    h0 = hamiltonian(angle, 0.0)
    v = hamiltonian(angle, T) - h0
    r = np.linalg.pinv(h0, rcond=1e-10)
    for s in (1, -1):
        psi = np.zeros((4, 4))
        psi[0, 1], psi[1, 0] = 1 / np.sqrt(2), s / np.sqrt(2)
        psi = psi.ravel()
        first = r @ v @ psi
        second = v @ first
        e2 = -psi @ second
        e4 = -second @ r @ second - e2 * (first @ first)
        w = second.reshape(4, 4)
        unit = T**4 / D**2
        w_lig = np.sum(w[2:, 2:]**2) / unit
        w_d = (w[0, 0]**2 + w[1, 1]**2) / unit
        c2 = np.cos(angle)**2
        assert np.isclose(e2, -2 * T**2 / D)
        assert np.isclose(first @ first, 2 * T**2 / D**2)
        assert np.isclose(w_lig, 4 * (1 + c2) if s == 1 else 4 * (1 - c2))
        assert np.isclose(w_d, 4 * c2 if s == 1 else 0, atol=1e-12)
        assert np.isclose(e4, e4_formula(angle, T, s), rtol=1e-9)
        weights[(round(deg(angle)), s)] = (w_lig, w_d)
        # exact diagonalization, fourth-order coefficient for t -> 0
        coeff = small_t_limit(
            lambda t: (lowest(angle, t, s) + 2 * t**2 / D) / t**4)
        assert np.isclose(coeff, e4_formula(angle, 1.0, s), rtol=5e-4)
    coupling = small_t_limit(lambda t: j_exact(angle, t) / t**4)
    assert np.isclose(coupling, j_formula(angle, 1.0), rtol=2e-3)

# ---------- right angle: compact form, 3x3 matrices, cause of the sign ----------
A = 2 * D + UP
j90 = -8 * T**4 * JH / (D**2 * (A - JH) * (A - 3 * JH))
assert np.isclose(small_t_limit(lambda t: j_exact(RIGHT, t) / t**4),
                  j90 / T**4, rtol=2e-3)
e3 = {}
for s in (1, -1):
    q = np.sqrt(2) * T
    m = np.array([[0, q, 0], [q, D, q], [0, q, A - 2 * JH + s * JH]])
    e3[s] = np.linalg.eigvalsh(m)[0]
    assert abs(e3[s] - lowest(RIGHT, T, s)) < 1e-12
for t in (0.1, 0.6, 2.0, 5.0):
    assert j_exact(RIGHT, t) < 0
    assert abs(j_exact(RIGHT, t, exchange=0.0)) < 1e-11
    assert abs(j_exact(RIGHT, t, pair=0.0) - j_exact(RIGHT, t)) < 1e-11
    assert abs(j_exact(RIGHT, t, jh=0.0)) < 1e-11
assert j_exact(np.radians(95), T, jh=0.0) > 0

# ---------- sign change ----------
for jh in (0.15, 0.3, 0.6, 0.9):
    limit = small_t_limit(lambda t: angle_exact(t, jh=jh))
    assert abs(deg(limit - angle_formula(jh))) < 0.01
limit_pz = small_t_limit(lambda t: angle_exact(t, n_lig=3))
assert abs(deg(limit_pz - angle_formula(with_pz=True))) < 0.01
assert abs(j_exact(RIGHT, T, n_lig=3) - j_exact(RIGHT, T)) < 1e-12
ratio = np.cos(angle_exact(0.1, jh=0.04)) / np.cos(angle_exact(0.1, jh=0.01))
assert abs(ratio - 2) < 0.02
scan = np.array([j_exact(x, T) for x in np.linspace(RIGHT, np.pi, 91)])
assert np.all(np.diff(scan) > 0) and scan[0] < 0 < scan[-1]

# ---------- printed numbers ----------
print(f"t = {T} eV, Delta = {D} eV, U_d = {UD} eV")
print(f"U_p = {UP} eV, J_H = {JH} eV, U' = {UP - 2*JH:.1f} eV")
print(f"A = 2 Delta + U_p = {A:.1f} eV")
print(f"ligand pair, triplet level: {lig[-1][0]:.2f} eV")
print("ligand pair, singlet levels:", " ".join(f"{x:.2f}" for x in lig[1]), "eV")
print(f"A-3J_H, A-J_H, A+J_H: {A-3*JH:.1f} {A-JH:.1f} {A+JH:.1f} eV")
print(f"second-order shift, both spins: {-2*T**2/D:.4f} eV")
print(f"prefactor 4t^4/Delta^2: {4*T**4/D**2*1e3:.3f} meV eV")
print("squared weights after two hops, unit t^4/Delta^2:")
for a in (90, 120):
    for s, name in ((1, "singlet"), (-1, "triplet")):
        x, y = weights[(a, s)]
        print(f"  {a} deg {name}: ligand pair {x:.3f}, d pair {y:.3f}")
print(f"E4 singlet at 90 deg: {e4_formula(RIGHT, T, 1)*1e3:.4f} meV")
print(f"E4 triplet at 90 deg: {e4_formula(RIGHT, T, -1)*1e3:.4f} meV")
print(f"J(90) fourth order: {j90*1e3:.4f} meV")
print(f"J(90) fourth order: {j90*e_charge/k_boltzmann:.2f} K")
print(f"3x3 lowest singlet at 90 deg: {e3[1]:.6f} eV")
print(f"3x3 lowest triplet at 90 deg: {e3[-1]:.6f} eV")
print(f"J(90) exact without exchange term: "
      f"{abs(j_exact(RIGHT, T, exchange=0.0))*1e3:.4f} meV (magnitude)")
print("angle (deg), J fourth order (meV), J exact (meV):")
for a in (90, 95, 100, 105, 120, 150, 180):
    x = np.radians(a)
    print(f"  {a:3d} {j_formula(x, T)*1e3:9.4f} {j_exact(x, T)*1e3:9.4f}")
num = 2 * JH / ((A - JH) * (A - 3 * JH))
den = 1 / UD + 1 / (A + JH) + 1 / (A - 3 * JH)
print(f"theta_c numerator: {num:.6f} 1/eV")
print(f"theta_c denominator: {den:.6f} 1/eV")
print(f"cos^2 theta_c: {num/den:.6f}")
print(f"theta_c fourth order: {deg(angle_formula()):.2f} deg")
print("theta_c exact for given t:")
for t in (0.1, 0.3, 0.6):
    print(f"  t = {t} eV: {deg(angle_exact(t)):.2f} deg")
print(f"theta_c fourth order with p_z: {deg(angle_formula(with_pz=True)):.2f} deg")
print(f"theta_c exact with p_z, t = {T} eV: {deg(angle_exact(T, n_lig=3)):.2f} deg")
print("J_H (eV), theta_c fourth order (deg), exact at t = 0.6 eV (deg):")
for jh in (0.15, 0.3, 0.6, 0.9):
    print(f"  {jh:.2f} {deg(angle_formula(jh)):.2f} {deg(angle_exact(T, jh=jh)):.2f}")
print(f"cos theta_c ratio, J_H 0.04 to 0.01 eV: {ratio:.3f}")
print("tests ok")
```

Printed output:

```
t = 0.6 eV, Delta = 4.0 eV, U_d = 8.0 eV
U_p = 4.0 eV, J_H = 0.6 eV, U' = 2.8 eV
A = 2 Delta + U_p = 12.0 eV
ligand pair, triplet level: 2.20 eV
ligand pair, singlet levels: 3.40 3.40 4.60 eV
A-3J_H, A-J_H, A+J_H: 10.2 11.4 12.6 eV
second-order shift, both spins: -0.1800 eV
prefactor 4t^4/Delta^2: 32.400 meV eV
squared weights after two hops, unit t^4/Delta^2:
  90 deg singlet: ligand pair 4.000, d pair 0.000
  90 deg triplet: ligand pair 4.000, d pair 0.000
  120 deg singlet: ligand pair 5.000, d pair 1.000
  120 deg triplet: ligand pair 3.000, d pair 0.000
E4 singlet at 90 deg: 5.2579 meV
E4 triplet at 90 deg: 4.9235 meV
J(90) fourth order: -0.3344 meV
J(90) fourth order: -3.88 K
3x3 lowest singlet at 90 deg: -0.175061 eV
3x3 lowest triplet at 90 deg: -0.175355 eV
J(90) exact without exchange term: 0.0000 meV (magnitude)
angle (deg), J fourth order (meV), J exact (meV):
   90   -0.3344   -0.2941
   95   -0.2599   -0.2265
  100   -0.0389   -0.0257
  105    0.3220    0.3021
  120    2.1151    1.9302
  150    7.0141    6.3735
  180    9.4635    8.5925
theta_c numerator: 0.010320 1/eV
theta_c denominator: 0.302404 1/eV
cos^2 theta_c: 0.034126
theta_c fourth order: 100.65 deg
theta_c exact for given t:
  t = 0.1 eV: 100.64 deg
  t = 0.3 eV: 100.60 deg
  t = 0.6 eV: 100.47 deg
theta_c fourth order with p_z: 100.64 deg
theta_c exact with p_z, t = 0.6 eV: 100.47 deg
J_H (eV), theta_c fourth order (deg), exact at t = 0.6 eV (deg):
  0.15 94.95 94.87
  0.30 97.17 97.06
  0.60 100.65 100.47
  0.90 103.72 103.50
cos theta_c ratio, J_H 0.04 to 0.01 eV: 2.009
tests ok
```
